**Flicker noise from correlated number and mobility fluctuations**

The program tests S_VG = S_fb (1 + Ω I/g_m)², where S_VG is the gate-referred noise, S_fb the flat-band voltage noise, I the drain current and g_m the transconductance. Here Ω = αμC/w, with α the rise of inverse mobility per charged trap density, μ the mobility, C the oxide capacitance per area and w the depth weight of the active traps. It asserts the current response to a trapped sheet, for both trap signs, against currents recomputed from Poisson's equation. Further assertions cover the local-to-total current rule on a resistor sheet, the single-trap spectrum, the energy and depth integrals, the equal trap mixture and the scatter between devices. The noise summed over trap depth agrees with the closed formula to about 0.1% at 1.2 V and 0.02% at 2.4 V. For the silicon example at 10 Hz, with α held at 3000 V s/C, the squared factor rises from 1.10 to 5.94 between these gate voltages, counted from flat band. Most of this rise depends on the constant α: a screened Born estimate, which is not part of the program, has α falling steeply with gate voltage and leaves the factor near 1.7 to 1.8 from 1.5 V up. The output also shows Ω falling from 1.42 to 0.97 per volt as mobility drops, so the root of the noise is not a straight line in I/g_m.

## Program and output

```python
"""Gate-referred flicker noise of a transistor with correlated number and
mobility fluctuations.  Result under test (e = 1):
   S_VG = S_fb * (1 + Omega*I/gm)**2,      Omega = alpha*mu*C/w,
   S_fb = w**2 * kT*Nt*lam/(A*C**2*f),     w = 1 - z_f/t,
   z_f  = lam*log(1/(2*pi*f*tau0)).
I drain current, gm transconductance, mu mobility, C oxide capacitance per
area, t oxide thickness, A gate area, Nt trap density per volume and energy,
lam tunnelling length, tau0 shortest trap time, f frequency, alpha the rise
of 1/mu per charged trap per area.  Acceptor-like traps: plus sign.
Internal units: nm, V, elementary charge; mobility in cm2/Vs; current in A.
Gate voltages are counted from the flat-band voltage."""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.special import ai_zeros

# ---------------- inputs: rough typical values, silicon / silicon dioxide
T = 300.0
VT = sc.k * T / sc.e                       # kT in eV
EPS0 = sc.epsilon_0 / sc.e * 1e-9          # e/(V nm)
K_OX, K_SI = 3.9, 11.7
EPS_OX, EPS_SI = K_OX * EPS0, K_SI * EPS0
T_OX = 5.0
C_OX = EPS_OX / T_OX                       # e/(V nm2)
N_A = 3e17 * 1e-21                         # boron acceptors, nm^-3
N_C, N_V, GAP = 2.8e19 * 1e-21, 2.7e19 * 1e-21, 1.12
WIDTH, LENGTH, V_D = 20e3, 5e3, 0.05
AREA = WIDTH * LENGTH
MU_1, FIELD_0, POWER = 600.0, 0.07, 1.6    # cm2/Vs, V/nm, none
ALPHA_ENG = 3e3                            # V s/C
ALPHA = ALPHA_ENG * sc.e * 1e14            # (V s/cm2) per nm^-2
N_STATIC = 1e11 * 1e-14                    # static charged centres, nm^-2
N_T = 1e17 * 1e-21                         # nm^-3 eV^-1
BARRIER, M_OX = 3.1, 0.5
TAU_0, FREQ = 1e-10, 10.0
HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m_e), eV nm2
LAM = 0.5 / np.sqrt(M_OX * BARRIER / HB2M)       # |psi|^2 decay length
BIASES = [1.2, 1.5, 1.8, 2.1, 2.4]

# ---------------- Fermi integral of order 1/2 as a table
eta_tab = np.arange(-60.0, 80.1, 0.5)
u_tab = np.linspace(0.0, 12.0, 2401)
fermi_tab = (4 / np.sqrt(np.pi)) * (u_tab[1] - u_tab[0]) * np.sum(
    u_tab**2 / (1 + np.exp(u_tab**2 - eta_tab[:, None])), axis=1)
LOG_FERMI = CubicSpline(eta_tab, np.log(fermi_tab))
LOG_FERMI_SLOPE = LOG_FERMI.derivative()

# ---------------- Poisson equation through oxide and semiconductor
N_OX = 25
steps = 0.03 * 1.03 ** np.arange(170)
steps *= 150.0 / steps.sum()
Z = np.concatenate([np.linspace(-T_OX, 0, N_OX + 1), np.cumsum(steps)])
H = np.diff(Z)
LINK = np.where(np.arange(len(H)) < N_OX, EPS_OX, EPS_SI) / H
VOL = np.zeros(len(Z))
VOL[N_OX:-1] += H[N_OX:] / 2
VOL[N_OX + 1:] += H[N_OX:] / 2
E_C = GAP - VT * np.log(N_V / N_A)         # bulk band edge above Fermi level


def carriers(phi, degenerate):
    eta = np.clip((phi - E_C) / VT, -60, 80)
    if degenerate:
        n = N_C * np.exp(LOG_FERMI(eta))
        dn = n * LOG_FERMI_SLOPE(eta) / VT
    else:
        n = N_C * np.exp(eta)
        dn = n / VT
    p = N_A * np.exp(np.clip(-phi / VT, -200, 60))
    return n, dn, p


def electrostatics(v_gate, sheet=0.0, node=N_OX, degenerate=True):
    """Returns electron density, depletion density, centroid and surface
    potential; 'sheet' is a charge per area placed on an oxide node."""
    phi = np.zeros(len(Z))
    phi[:N_OX + 1] = np.linspace(v_gate, 0, N_OX + 1)
    for _ in range(400):
        n, dn, p = carriers(phi[N_OX:], degenerate)
        rho, slope = np.zeros(len(Z)), np.zeros(len(Z))
        rho[N_OX:] = (p - N_A - n) * VOL[N_OX:]
        slope[N_OX:] = (-p / VT - dn) * VOL[N_OX:]
        rho[node] += sheet
        flux = LINK * np.diff(phi)
        residual = np.diff(flux) + rho[1:-1]
        band = np.zeros((3, len(Z) - 2))
        band[0, 1:] = LINK[1:-1]
        band[1] = -LINK[:-1] - LINK[1:] + slope[1:-1]
        band[2, :-1] = LINK[1:-1]
        step = solve_banded((1, 1), band, -residual)
        size = np.max(np.abs(step))
        phi[1:-1] += step * min(1.0, 0.2 / max(size, 1e-300))
        if size < 1e-10:
            break
    else:
        raise RuntimeError("Poisson equation not converged")
    n, dn, p = carriers(phi[N_OX:], degenerate)
    vol = VOL[N_OX:]
    n_inv = np.sum(n * vol)
    return (n_inv, np.sum((N_A - p) * vol),
            np.sum(n * Z[N_OX:] * vol) / n_inv, phi[N_OX])


def device(v_gate, sheet=0.0, node=N_OX, extra_centres=0.0, degenerate=True):
    """Drain current, mobility, electron density."""
    n_inv, n_dep, _, _ = electrostatics(v_gate, sheet, node, degenerate)
    field = (n_dep + n_inv / 2) / EPS_SI
    inverse_mu = ((1 + (field / FIELD_0) ** POWER) / MU_1
                  + ALPHA * (N_STATIC + extra_centres))
    mu = 1 / inverse_mu
    current = WIDTH / LENGTH * mu * n_inv * 1e14 * sc.e * V_D
    return current, mu, n_inv


def trap_response(v_gate, node, sign=1):
    """dI/dN for trapped electrons; sign +1 acceptor-like, -1 donor-like."""
    d = 1e-5
    up = device(v_gate, -d, node, sign * d)[0]
    down = device(v_gate, d, node, -sign * d)[0]
    return (up - down) / (2 * d)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---------------- test: surface charge against the first integral
n_b, dep_b, _, phi_s = electrostatics(2.0, degenerate=False)
n_bulk = N_C * np.exp(-E_C / VT)
first_integral = np.sqrt(2 * EPS_SI * (
    N_A * (phi_s - VT * (1 - np.exp(-phi_s / VT)))
    + n_bulk * VT * (np.exp(phi_s / VT) - 1)))
assert close(n_b + dep_b, first_integral, 5e-3)

# ---------------- test: a sheet at depth z equals a scaled gate shift
for node in (N_OX, N_OX - 7, N_OX - 15):
    weight = 1 + Z[node] / T_OX
    with_sheet = electrostatics(1.6, -0.002, node)[0]
    shifted = electrostatics(1.6 - 0.002 * weight / C_OX)[0]
    assert close(with_sheet, shifted, 1e-6)


# ---------------- test: local conductivity change in a uniform sheet
def sheet_current(sigma):
    nx, ny = sigma.shape
    index = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    lap = np.zeros((index.size, index.size))
    for i in range(nx):
        for j in range(ny):
            a, b = index[i, j], index[i + 1, j]
            c, d = index[i, j + 1], index[i + 1, j + 1]
            for p, q in ((a, b), (c, d), (a, c), (b, d)):
                g = sigma[i, j] / 2
                lap[p, p] += g
                lap[q, q] += g
                lap[p, q] -= g
                lap[q, p] -= g
    left, free = index[0], index[1:-1].ravel()
    v = np.zeros(index.size)
    v[left] = 1.0
    v[free] = np.linalg.solve(lap[np.ix_(free, free)], -(lap @ v)[free])
    return np.sum((lap @ v)[left])


patch = np.zeros((20, 8))
patch[4:7, 1:3] = 1e-3
uniform = np.ones((20, 8))
relative = ((sheet_current(uniform + patch) - sheet_current(uniform - patch))
            / (2 * sheet_current(uniform)))
assert close(relative, patch.mean(), 1e-4)

# ---------------- test: one trap, spectrum from its master equation
for capture, emission in ((30.0, 80.0), (200.0, 15.0)):
    rates = np.array([[-capture, emission], [capture, -emission]])
    filled = capture / (capture + emission)
    tau = 1 / (capture + emission)
    start = np.array([-filled * (1 - filled), (1 - filled) * filled])
    for omega in (5.0, 100.0, 900.0):
        propagated = np.linalg.solve(1j * omega * np.eye(2) - rates, start)
        lorentz = 4 * tau * filled * (1 - filled) / (1 + (omega * tau) ** 2)
        assert close(4 * propagated[1].real, lorentz, 1e-10)

# ---------------- test: sum over trap energy and depth gives kT*Nt*lam/f
depth = np.linspace(0, T_OX, 4001)
dz = depth[1] - depth[0]
u = np.linspace(-25, 25, 401)
du = u[1] - u[0]
occupancy = 1 / (1 + np.exp(u))


def kernel(freq, prefactor=1.0):
    x = 2 * np.pi * freq * TAU_0 * prefactor * np.exp(depth / LAM)
    return 4 * x / (1 + x * x) / (2 * np.pi * freq)


for freq in (10.0, 1000.0):
    total = 0.0
    for occ in occupancy:                  # capture time fixed, tau varies
        total += occ * (1 - occ) * np.sum(kernel(freq, occ)) * dz * du
    assert close(total * VT * N_T, VT * N_T * LAM / freq, 1e-5)

# ---------------- test: mean and variance of the depth weight, slope
Z_F = LAM * np.log(1 / (2 * np.pi * FREQ * TAU_0))
W_F = 1 - Z_F / T_OX
VAR_W = (np.pi * LAM / (2 * T_OX)) ** 2
weight_z = 1 - depth / T_OX
prob = kernel(FREQ) / np.sum(kernel(FREQ))
mean_w = np.sum(prob * weight_z)
assert close(mean_w, W_F, 1e-5)
assert close(np.sum(prob * (weight_z - mean_w) ** 2), VAR_W, 1e-3)
hi = np.sum(weight_z**2 * kernel(FREQ * 1.01))
lo = np.sum(weight_z**2 * kernel(FREQ / 1.01))
slope_num = np.log(hi / lo) / (2 * np.log(1.01))
assert abs(slope_num - (-1 + 2 * LAM / T_OX * W_F / (W_F**2 + VAR_W))) < 1e-4

# ---------------- flat-band noise, also in atomic units
S_FB = W_F**2 * VT * N_T * LAM / (AREA * C_OX**2 * FREQ)
a0 = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]
t_au = sc.physical_constants["atomic unit of time"][0]
c_au = K_OX / (4 * np.pi * T_OX / a0)
S_FB_AU = (W_F**2 * (VT / hartree) * (N_T * a0**3 * hartree) * (LAM / a0)
           / ((AREA / a0**2) * c_au**2 * (FREQ * t_au)))
assert close(S_FB_AU * hartree**2 * t_au, S_FB, 1e-6)

# ---------------- worked example and test of the current response
test_node = N_OX - int(round(Z_F / T_OX * N_OX))
w_node = 1 + Z[test_node] / T_OX
dv = 2e-4
rows = []
for v in BIASES:
    current, mu, n_inv = device(v)
    plus, minus = device(v + dv), device(v - dv)
    gm = (plus[0] - minus[0]) / (2 * dv)
    gm_number = current * np.log(plus[2] / minus[2]) / (2 * dv)
    coulomb = ALPHA * mu * C_OX
    for node, w in ((test_node, w_node), (N_OX, 1.0)):
        for sign in (1, -1):
            formula = -(w * gm + sign * coulomb * current) / C_OX
            scale = (w * gm + coulomb * current) / C_OX
            assert abs(trap_response(v, node, sign) - formula) < 2e-4 * scale
    omega_v = coulomb / W_F
    factor = (1 + omega_v * current / gm) ** 2
    rows.append(dict(v=v, I=current, mu=mu, n=n_inv, gm=gm, gmn=gm_number,
                     b=coulomb, om=omega_v, fac=factor, s=S_FB * factor))
low, top = rows[0], rows[-1]

# a transconductance without the field dependence of mobility must fail
direct_top = -trap_response(top["v"], N_OX) * C_OX
wrong_top = top["gmn"] + top["b"] * top["I"]
number_only_error = wrong_top / direct_top - 1
assert number_only_error > 0.05

# equal mixture of acceptor-like and donor-like traps: 1 + x**2
x_top = top["b"] * top["I"] / top["gm"]
mixture = np.mean([(trap_response(top["v"], N_OX, s) * C_OX / top["gm"]) ** 2
                   for s in (1, -1)])
assert close(mixture, 1 + x_top**2, 1e-3)

# ---------------- test: end-to-end noise summed over depth
end_ratio = []
for row in (low, top):
    nodes = [25, 20, 15, 10, 5]
    resp = [trap_response(row["v"], k) for k in nodes]
    resp_z = np.interp(depth, [-Z[k] for k in nodes], resp)
    s_i = N_T * VT * np.sum(kernel(FREQ) * resp_z**2) * dz / AREA
    ratio = s_i / row["gm"] ** 2 / row["s"]
    spread = VAR_W / (W_F + row["b"] * row["I"] / row["gm"]) ** 2
    assert abs(ratio - 1) < 3e-3
    assert abs(ratio - 1 - spread) < 4e-4
    end_ratio.append(ratio)

# ---------------- test: scatter between devices (Poisson trap numbers)
M_TRAPS = N_T * VT * LAM * AREA
g = occupancy * (1 - occupancy)
first = N_T * AREA * VT * np.sum(g) * du * np.sum(kernel(FREQ)) * dz
second = N_T * AREA * VT * np.sum(g**2) * du * np.sum(kernel(FREQ)**2) * dz
scatter = np.sqrt(second) / first
assert close(scatter, 1 / np.sqrt(3 * np.pi**2 * M_TRAPS), 1e-4)

# ---------------- size of neglected effects
grid_v = np.arange(1.0, 2.451, 0.05)
log_g = CubicSpline(grid_v, [np.log(device(v)[0]) for v in grid_v])
drain_errors = []
for row in rows:                 # channel potential taken as lost gate drive
    local_v = row["v"] - np.linspace(0, V_D, 201)
    share = np.exp(log_g(local_v))
    share /= share.sum()
    amp = W_F * log_g(local_v, 1) + row["b"]
    drain_errors.append(np.sum(share * amp**2) / np.sum(share * amp)**2 - 1)
vb = top["v"]
boltz = [device(vb + s * dv, degenerate=False)[0] for s in (-1, 0, 1)]
ratio_boltz = boltz[1] * 2 * dv / (boltz[2] - boltz[0])
degeneracy = ratio_boltz / (top["I"] / top["gm"]) - 1
n_top, dep_top, centroid, _ = electrostatics(vb)
f_si = (dep_top + n_top / 2) / EPS_SI
f_ox = (dep_top + n_top) / EPS_OX
airy = -ai_zeros(1)[0][0]
level = {m: airy * (HB2M / m * f_si**2) ** (1 / 3) for m in (0.916, 0.19)}
q_centroid = 2 * level[0.916] / (3 * f_si)
extra_oxide = (q_centroid - centroid) * K_OX / K_SI
wkb = np.sum(np.sqrt((BARRIER - f_ox * depth) / BARRIER)) * dz / LAM
attempt = level[0.916] * sc.e / sc.h
i_gate = sc.e * n_top * AREA * attempt * np.exp(-wkb)
k_thermal = np.sqrt(0.19 * VT / HB2M)
alpha_spread = 4 * k_thermal * np.pi * LAM / 2
x_dev = top["om"] * top["I"] / top["gm"]
alpha_effect = (alpha_spread * x_dev / (1 + x_dev)) ** 2
thermal = 4 * sc.k * T * top["I"] / V_D / top["gm"] ** 2
r_series = 500.0 / (WIDTH * 1e-3)
line_guess = (1 + low["om"] * top["I"] / top["gm"]) ** 2

# ---------------- output
print(f"T = {T:.0f} K, kT = {VT:.5f} eV, V_D = {V_D*1e3:.0f} mV")
print(f"oxide {T_OX:.1f} nm, kappa {K_OX} (Si {K_SI})")
print(f"C = {C_OX*sc.e*1e14*1e6:.4f} uF/cm2")
print(f"W = {WIDTH/1e3:.0f} um, L = {LENGTH/1e3:.0f} um")
print(f"boron doping = {N_A*1e21:.1e} cm^-3")
print(f"Nc, Nv = {N_C*1e21:.1e}, {N_V*1e21:.1e} cm^-3; gap {GAP} eV")
print(f"mobility law: {MU_1:.0f} cm2/Vs, {FIELD_0*10:.2f} MV/cm, "
      f"power {POWER}")
print(f"alpha = {ALPHA_ENG:.0f} V s/C, static centres "
      f"{N_STATIC*1e14:.1e} cm^-2")
print(f"Nt = {N_T*1e21:.1e} cm^-3 eV^-1, tau0 = {TAU_0:.0e} s")
print(f"barrier {BARRIER} eV, oxide mass {M_OX} m_e, lam = {LAM:.4f} nm")
print(f"f = {FREQ:.0f} Hz: z_f = {Z_F:.3f} nm, w = {W_F:.4f}")
print(f"std of depth weight = {np.sqrt(VAR_W):.4f}")
print(f"log slope of S_fb with frequency = {slope_num:.4f}")
print(f"S_fb = {S_FB:.3e} V2/Hz = {S_FB_AU:.3e} atomic units")
print(f"S_fb with w = 1: {S_FB/W_F**2:.3e} V2/Hz")
print("VG-Vfb(V) N(1e12/cm2) mu(cm2/Vs) I(uA) gm(uS) I/gm(V)")
for r in rows:
    print(f"{r['v']:.1f} {r['n']*1e2:.4f} {r['mu']:.1f} {r['I']*1e6:.4f} "
          f"{r['gm']*1e6:.3f} {r['I']/r['gm']:.4f}")
print("VG-Vfb(V) Omega(1/V) squared-factor S_VG(V2/Hz)")
for r in rows:
    print(f"{r['v']:.1f} {r['om']:.4f} {r['fac']:.4f} {r['s']:.3e}")
print(f"S_VG at {vb} V = {top['s']/hartree**2/t_au:.3e} atomic units")
print(f"factor at {vb} V with Omega frozen at {low['v']} V: "
      f"{line_guess:.3f}")
print(f"summed noise / formula: {end_ratio[0]:.5f} ({low['v']} V), "
      f"{end_ratio[1]:.5f} ({vb} V)")
print(f"response error, number-only gm, w = 1: {100*number_only_error:.1f} %")
print(f"equal trap mixture, w = 1: x = {x_top:.4f}, "
      f"factor {mixture:.4f}")
print(f"gate step per interface trap = {1e6/(AREA*C_OX):.4f} uV")
print(f"M = {M_TRAPS:.2f} traps, device scatter {100*scatter:.2f} %")
print(f"Neglected effects (at {vb} V unless stated):")
print(f"spread of response along channel, largest over biases: "
      f"{100*max(drain_errors):.3f} %")
print(f"Boltzmann instead of Fermi, I/gm: {100*degeneracy:.2f} %")
print(f"lowest levels, mass 0.916 / 0.19: {level[0.916]:.3f} / "
      f"{level[0.19]:.3f} eV")
print(f"centroid lowest level / classical: {q_centroid:.2f} / {centroid:.2f} nm")
print(f"equivalent extra oxide = {extra_oxide:.3f} nm")
print(f"oxide field = {f_ox*10:.2f} MV/cm")
print(f"gate tunnelling / drain current = {i_gate/top['I']:.1e}")
print(f"trap / oxide capacitance = {100*N_T*Z_F/C_OX:.2f} %")
print(f"spread of alpha, rough: {100*alpha_spread:.0f} %, "
      f"noise effect {100*alpha_effect:.1f} %")
print(f"series {r_series:.0f} ohm (rough) / channel: "
      f"{100*r_series*top['I']/V_D:.2f} %")
print(f"thermal noise at gate = {thermal:.2e} V2/Hz")
print("ALL CHECKS PASSED")
```

Printed output:

```
T = 300 K, kT = 0.02585 eV, V_D = 50 mV
oxide 5.0 nm, kappa 3.9 (Si 11.7)
C = 0.6906 uF/cm2
W = 20 um, L = 5 um
boron doping = 3.0e+17 cm^-3
Nc, Nv = 2.8e+19, 2.7e+19 cm^-3; gap 1.12 eV
mobility law: 600 cm2/Vs, 0.70 MV/cm, power 1.6
alpha = 3000 V s/C, static centres 1.0e+11 cm^-2
Nt = 1.0e+17 cm^-3 eV^-1, tau0 = 1e-10 s
barrier 3.1 eV, oxide mass 0.5 m_e, lam = 0.0784 nm
f = 10 Hz: z_f = 1.480 nm, w = 0.7039
std of depth weight = 0.0246
log slope of S_fb with frequency = -0.9555
S_fb = 5.404e-14 V2/Hz = 3.017e+00 atomic units
S_fb with w = 1: 1.091e-13 V2/Hz
VG-Vfb(V) N(1e12/cm2) mu(cm2/Vs) I(uA) gm(uS) I/gm(V)
1.2 0.0010 482.4 0.0150 0.448 0.0335
1.5 0.4226 453.2 6.1379 44.132 0.1391
1.8 1.5056 410.5 19.8047 43.608 0.4542
2.1 2.6835 368.8 31.7129 35.625 0.8902
2.4 3.8899 330.7 41.2177 27.911 1.4768
VG-Vfb(V) Omega(1/V) squared-factor S_VG(V2/Hz)
1.2 1.4199 1.0975 5.931e-14
1.5 1.3340 1.4055 7.595e-14
1.8 1.2082 2.3986 1.296e-13
2.1 1.0855 3.8664 2.089e-13
2.4 0.9733 5.9407 3.210e-13
S_VG at 2.4 V = 1.792e+01 atomic units
factor at 2.4 V with Omega frozen at 1.2 V: 9.590
summed noise / formula: 1.00111 (1.2 V), 1.00021 (2.4 V)
response error, number-only gm, w = 1: 26.7 %
equal trap mixture, w = 1: x = 1.0118, factor 2.0237
gate step per interface trap = 0.2320 uV
M = 20.27 traps, device scatter 4.08 %
Neglected effects (at 2.4 V unless stated):
spread of response along channel, largest over biases: 0.664 %
Boltzmann instead of Fermi, I/gm: 0.21 %
lowest levels, mass 0.916 / 0.19: 0.124 / 0.210 eV
centroid lowest level / classical: 1.38 / 0.70 nm
equivalent extra oxide = 0.225 nm
oxide field = 2.71 MV/cm
gate tunnelling / drain current = 1.8e-19
trap / oxide capacitance = 0.34 %
spread of alpha, rough: 18 %, noise effect 1.1 %
series 25 ohm (rough) / channel: 2.06 %
thermal noise at gate = 1.75e-14 V2/Hz
ALL CHECKS PASSED
```
